# High-Injection Lifetime of a PiN Diode from Open-Circuit Voltage Decay: verification in Python

```python
"""Open-circuit voltage decay of a PiN diode.
Result under test: in high injection |dV/dt| = 2 kT/(e tau_HL), so
tau_HL = 2 kT/(e |dV/dt|), with tau_HL = tau_p + tau_n (Shockley-Read-Hall,
deep traps with negligible re-emission).
Symbols: delta = excess pair density, ND = base doping, W = base width,
ni = intrinsic density, h = emitter recombination coefficient,
kT = thermal voltage in V. Lengths in cm, densities in cm^-3, times in s
unless a name says otherwise. Material parameters are rough silicon values.
"""
import numpy as np
import mpmath as mp
from scipy import constants as c
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq

q = c.e
T = 300.0
kT = c.k * T / q
slope_meas = 52e-3 / 1e-6
ni, ND, W = 1e10, 1e14, 60e-4
eps_r = 11.7
eps = eps_r * c.epsilon_0 / 100.0
mu_n, mu_p = 1300.0, 450.0
Dn, Dp = mu_n * kT, mu_p * kT
Da = 2 * Dn * Dp / (Dn + Dp)
b = mu_n / mu_p
h = 1e-14
delta = 1e16
J_on = 50.0
tau_model = 1e-6

tau = 2 * kT / slope_meas


def slope_formula(d, tp, tn):
    return kT * (ND + 2 * d) / (tp * (ND + d) + tn * d)


# ---- Full structure: nonlinear Poisson equation and hole balance ----
def poisson_state(v, m):
    """Solve p+/n-/n+ with flat quasi-Fermi levels split by v (units kT)."""
    n_emitter = 1e18
    sb = np.r_[0.0, np.geomspace(5e-8, W / 2, m)]
    se = np.r_[0.0, np.geomspace(5e-8, 5e-5, m // 2)]
    x = np.concatenate([-se[::-1], sb[1:], (W - sb[::-1])[1:], W + se[1:]])
    dx = np.diff(x)
    mid = 0.5 * (x[1:] + x[:-1])
    dop = np.where(mid < 0, -n_emitter, np.where(mid > W, n_emitter, ND))
    vol = np.zeros(x.size)
    vol[:-1] += dx / 2
    vol[1:] += dx / 2
    charge = np.zeros(x.size)
    charge[:-1] += dop * dx / 2
    charge[1:] += dop * dx / 2
    g = eps * kT / q / dx
    root = ni * np.exp(v / 2)
    psi = np.arcsinh(charge / vol / (2 * root))
    for _ in range(300):
        n, p = root * np.exp(psi), root * np.exp(-psi)
        flux = g * np.diff(psi)
        res = vol * (p - n) + charge
        res[:-1] += flux
        res[1:] -= flux
        ab = np.zeros((3, x.size))
        ab[1] = -vol * (p + n)
        ab[1, :-1] -= g
        ab[1, 1:] -= g
        ab[0, 1:] = g
        ab[2, :-1] = g
        step = np.clip(solve_banded((1, 1), ab, -res), -1, 1)
        psi += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson iteration did not converge")
    n, p = root * np.exp(psi), root * np.exp(-psi)
    return vol, n, p, p[np.argmin(np.abs(x - W / 2))]


def poisson_slope(d, tp, tn, m=300):
    v = np.log(d * (d + ND) / ni**2)
    vol, n, p, p_mid = poisson_state(v, m)
    U = (n * p - ni**2) / (tp * (n + ni) + tn * (p + ni))
    dv = 0.01
    va, _, pa, _ = poisson_state(v + dv, m)
    vb, _, pb, _ = poisson_state(v - dv, m)
    dQdv = np.sum(va * (pa - pb)) / (2 * dv)
    return kT * np.sum(vol * U) / dQdv, p_mid


tp, tn = 0.3e-6, 0.7e-6
d_low = 3e13
s_high, p_mid = poisson_slope(delta, tp, tn)
s_high_fine, _ = poisson_slope(delta, tp, tn, 600)
s_low, p_mid_low = poisson_slope(d_low, tp, tn)
s_equal, _ = poisson_slope(d_low, 0.5e-6, 0.5e-6)
assert abs(p_mid / delta - 1) < 0.01
assert abs(p_mid_low / d_low - 1) < 0.01
assert abs(s_high / slope_formula(delta, tp, tn) - 1) < 0.01
assert abs(s_high * tau_model / (2 * kT) - 1) < 0.015
# Space-charge layers occupy a few percent of the base at low density.
assert abs(s_low / slope_formula(d_low, tp, tn) - 1) < 0.05
assert abs(s_equal * tau_model / (2 * kT) - 1) < 0.05
assert s_low > 1.2 * s_high
mesh_poisson = abs(s_high_fine / s_high - 1)
assert mesh_poisson < 0.002

# ---- On-state profile and the voltage of a non-uniform plasma ----
La = np.sqrt(Da * tau_model)
gL, gR = -J_on / (2 * q * Dp), J_on / (2 * q * Dn)
B = gL * La
A = (gR * La - B * np.cosh(W / La)) / np.sinh(W / La)


def n_on(x):
    return A * np.cosh(x / La) + B * np.sinh(x / La)


def voltage(nL, nR):
    return 2 * kT * (b * np.log(nL / ni) + np.log(nR / ni)) / (1 + b)


def field_at_zero_current(x):
    dn = (A * np.sinh(x / La) + B * np.cosh(x / La)) / La
    return -(Dn - Dp) * dn / ((mu_n + mu_p) * n_on(x))


junctions = kT * np.log(n_on(0.0) * n_on(W) / ni**2)
V_direct = junctions + quad(field_at_zero_current, 0, W)[0]
assert abs(V_direct - voltage(n_on(0.0), n_on(W))) < 1e-8


# ---- Time-dependent ambipolar diffusion after the current is cut ----
def decay(h_em, cells):
    """Late slope at mean density delta, its time, early slope, and the
    fraction by which the edge density lies below the mean. Every run starts
    from n_on, the on-state profile for emitters without recombination, so
    with h_em > 0 the start is not that diode's own on-state and the reading
    time depends on this choice."""
    x = np.linspace(0, W, cells + 1)
    dx = x[1] - x[0]
    vol = np.full(x.size, dx)
    vol[[0, -1]] = dx / 2
    scale, us = 1e16, 1e-6

    def rhs(t, y):
        f = Da * us * np.diff(y) / dx
        out = -y * us / tau_model
        out[:-1] += f / vol[:-1]
        out[1:] -= f / vol[1:]
        out[0] -= h_em * scale * us * y[0]**2 / vol[0]
        out[-1] -= h_em * scale * us * y[-1]**2 / vol[-1]
        return out

    sol = solve_ivp(rhs, (0, 3), n_on(x) / scale, method="BDF",
                    rtol=1e-8, atol=1e-10, dense_output=True)
    assert sol.success

    def mean(t):
        return np.dot(vol, sol.sol(t)) * scale / W

    def slope(t):
        a, z = sol.sol(t - 0.05) * scale, sol.sol(t + 0.05) * scale
        return (voltage(a[0], a[-1]) - voltage(z[0], z[-1])) / 0.1e-6

    t_read = brentq(lambda t: mean(t) - delta, 0.1, 2.9)
    y = sol.sol(t_read) * scale
    deficit = 1 - 0.5 * (y[0] + y[-1]) / mean(t_read)
    return slope(t_read), t_read, slope(0.1), deficit


s_ideal, t_ideal, s_early, _ = decay(0.0, 120)
s_coarse = decay(0.0, 60)[0]
s_emit, t_emit, _, deficit_sim = decay(h, 120)
mesh_diff = abs(s_coarse / s_ideal - 1)
emitter_rate = 2 * h * delta / W
# Parabolic profile fed by the edge fluxes; the deficit scales with density,
# so the edges decay slightly more slowly than the mean.
deficit = h * delta * W / (6 * Da)
edge_factor = (1 - 2 * deficit) / (1 - deficit)
emitter_rate_edge = emitter_rate * (1 - deficit)**2
s_emit_uniform = 2 * kT * (1 / tau_model + emitter_rate)
s_emit_formula = 2 * kT * (1 / tau_model + emitter_rate_edge) * edge_factor
assert abs(s_ideal * tau_model / (2 * kT) - 1) < 0.005
assert abs(deficit_sim - deficit) < 1e-3
assert abs(s_emit / s_emit_formula - 1) < 0.003
assert s_early > 1.1 * s_ideal
assert mesh_diff < 0.002


# ---- Plasma screening: energy lowering of an electron-hole pair ----
def screening_energy(d):
    kappa = np.sqrt(2 * d * q / (eps * kT))
    return q * kappa / (4 * np.pi * eps)


E_s = screening_energy(delta)
kappa_nm = np.sqrt(2 * delta * q / (eps * kT)) * 1e-7
wave_integral = quad(lambda k: 2 / np.pi * kappa_nm**2 / (k**2 + kappa_nm**2),
                     0, np.inf, epsabs=0, epsrel=1e-9)[0]
coulomb_V_nm = q / (4 * np.pi * c.epsilon_0) * 1e9
E_s_direct = 2 * 0.5 * coulomb_V_nm / eps_r * wave_integral
assert abs(E_s_direct / E_s - 1) < 1e-6
volts_per_log = 2 * kT - E_s / 2
tau_corr = 1 / (slope_meas / (volts_per_log * edge_factor)
                - emitter_rate_edge)


def V_screened(d):
    """Voltage for mean density d, set by the density at the edges."""
    edge = d * (1 - h * d * W / (6 * Da))
    return 2 * kT * np.log(edge / ni) - screening_energy(edge)


def mean_decay(t_us, y):
    edge = y * (1 - h * delta * y * W / (6 * Da))
    return -1e-6 * (y / tau_corr + 2 * h * delta / W * edge**2)


dt = 1e-9
path = solve_ivp(mean_decay, (0, dt * 1e6), [1.0], rtol=1e-11, atol=1e-13)
slope_back = (V_screened(delta) - V_screened(delta * path.y[0, -1])) / dt
assert abs(slope_back / slope_meas - 1) < 1e-3
assert abs(tau * 1e6 - 1) < 0.02
assert abs(tau_corr * 1e6 - 1) < 0.05

# ---- Smaller neglected effects ----
# The Auger coefficient is that of heavily doped silicon; in a high-injection
# plasma it is about four times larger, which is still negligible here.
auger = 4e-31 * delta**2 * tau
radiative = 5e-15 * delta * tau
N_band = 3e19
eta = mp.log(delta / N_band)
degeneracy = float(mp.re(mp.polylog(1.5, -mp.exp(eta))
                         / mp.polylog(0.5, -mp.exp(eta))) - 1)
V_read = 2 * kT * np.log(delta / ni)
area, R_meter = 0.1, 1e6
J_rec = q * delta * W / tau
meter = V_read / R_meter / (J_rec * area)
doping_shift = slope_formula(delta, tp, tn) * tau_model / (2 * kT) - 1
assert max(auger, radiative, abs(degeneracy), meter) < 1e-3
tau_hot = 2 * c.k * 310.0 / q / slope_meas
au_time = c.physical_constants["atomic unit of time"][0]


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Temperature", T, "K")
show("Thermal voltage kT/e", kT * 1e3, "mV", ".3f")
show("Twice thermal voltage", 2 * kT * 1e3, "mV", ".3f")
show("Measured slope magnitude", slope_meas * 1e-3, "mV/us")
show("Extracted high-injection lifetime", tau * 1e6, "us", ".4f")
show("Same lifetime in atomic units", tau / au_time, "a.u.", ".3e")
show("Lifetime if factor 2 is forgotten", kT / slope_meas * 1e6, "us", ".4f")
show("Slope for exactly 1 us", 2 * kT / tau_model * 1e-3, "mV/us", ".2f")
show("Base width", W * 1e4, "um")
show("Base doping", ND, "cm^-3", ".1e")
show("Intrinsic density (rough)", ni, "cm^-3", ".1e")
show("Pair density at reading", delta, "cm^-3", ".1e")
show("Voltage at reading", V_read, "V", ".4f")
show("Electron mobility (rough)", mu_n, "cm2/Vs")
show("Hole mobility (rough)", mu_p, "cm2/Vs")
show("Ambipolar diffusivity", Da, "cm2/s", ".2f")
show("Slowest diffusion time", W**2 / (np.pi**2 * Da) * 1e6, "us", ".3f")
show("On-current density", J_on, "A/cm2")
show("On-state density at p+ edge", n_on(0.0), "cm^-3", ".3e")
show("On-state density at n+ edge", n_on(W), "cm^-3", ".3e")
show("Model lifetime in simulations", tau_model * 1e6, "us")
show("Diffusion run: average slope around 0.1 us", s_early * 1e-3, "mV/us", ".2f")
show("Diffusion run: reading time", t_ideal, "us", ".3f")
show("Diffusion run: late slope", s_ideal * 1e-3, "mV/us", ".3f")
show("Diffusion run: mesh shift", mesh_diff * 100, "%", ".2e")
show("With emitters: reading time", t_emit, "us", ".3f")
show("With emitters: late slope", s_emit * 1e-3, "mV/us", ".3f")
show("With emitters: formula, uniform density",
     s_emit_uniform * 1e-3, "mV/us", ".3f")
show("With emitters: formula with edge deficit",
     s_emit_formula * 1e-3, "mV/us", ".3f")
show("Edge deficit, simulated", deficit_sim * 100, "%", ".3f")
show("Edge deficit, formula", deficit * 100, "%", ".3f")
show("SRH hole lifetime tau_p", tp * 1e6, "us")
show("SRH electron lifetime tau_n", tn * 1e6, "us")
show("Poisson run: high-injection slope", s_high * 1e-3, "mV/us", ".3f")
show("Poisson run: mesh shift", mesh_poisson * 100, "%", ".2e")
show("Lower pair density tested", d_low, "cm^-3", ".1e")
show("Poisson run: slope at lower density", s_low * 1e-3, "mV/us", ".2f")
show("Formula: slope at lower density",
     slope_formula(d_low, tp, tn) * 1e-3, "mV/us", ".2f")
show("Low-injection limit without junction charge, kT/(e tau_p)", kT / tp * 1e-3, "mV/us", ".2f")
show("Poisson, equal 0.5 us lifetimes, lower density",
     s_equal * 1e-3, "mV/us", ".2f")
show("Emitter coefficient, each side (rough)", h, "cm^4/s", ".1e")
show("Emitter rate at reading", emitter_rate * 1e-6, "1/us", ".4f")
show("Emitter rate at 5e16 cm^-3", 2 * h * 5e16 / W * 1e-6, "1/us", ".4f")
show("Relative permittivity (rough)", eps_r)
show("Plasma screening length", 1 / kappa_nm, "nm", ".1f")
show("Pair screening energy", E_s * 1e3, "meV", ".2f")
show("Slope change from screening", -E_s / (4 * kT) * 100, "%", ".2f")
show("Slope change from doping", doping_shift * 100, "%", ".2f")
show("Auger rate / base rate (coefficient of heavily doped Si)", auger, "", ".1e")
show("Radiative rate / base rate", radiative, "", ".1e")
show("Slope change from degeneracy", degeneracy * 100, "%", ".3f")
show("Recombination current density", J_rec, "A/cm2", ".2f")
show("Meter current / recombination (1 Mohm, 0.1 cm2)", meter, "", ".1e")
show("Lifetime if diode is at 310 K", tau_hot * 1e6, "us", ".4f")
show("Lifetime corrected for emitters and screening",
     tau_corr * 1e6, "us", ".4f")
print("all assertions hold")
```

It prints:

```
Temperature: 300 K
Thermal voltage kT/e: 25.852 mV
Twice thermal voltage: 51.704 mV
Measured slope magnitude: 52 mV/us
Extracted high-injection lifetime: 0.9943 us
Same lifetime in atomic units: 4.111e+10 a.u.
Lifetime if factor 2 is forgotten: 0.4972 us
Slope for exactly 1 us: 51.70 mV/us
Base width: 60 um
Base doping: 1.0e+14 cm^-3
Intrinsic density (rough): 1.0e+10 cm^-3
Pair density at reading: 1.0e+16 cm^-3
Voltage at reading: 0.7143 V
Electron mobility (rough): 1300 cm2/Vs
Hole mobility (rough): 450 cm2/Vs
Ambipolar diffusivity: 17.28 cm2/s
Slowest diffusion time: 0.211 us
On-current density: 50 A/cm2
On-state density at p+ edge: 7.201e+16 cm^-3
On-state density at n+ edge: 4.948e+16 cm^-3
Model lifetime in simulations: 1 us
Diffusion run: average slope around 0.1 us: 78.28 mV/us
Diffusion run: reading time: 1.649 us
Diffusion run: late slope: 51.712 mV/us
Diffusion run: mesh shift: 1.69e-05 %
With emitters: reading time: 1.524 us
With emitters: late slope: 53.102 mV/us
With emitters: formula, uniform density: 53.427 mV/us
With emitters: formula with edge deficit: 53.097 mV/us
Edge deficit, simulated: 0.594 %
Edge deficit, formula: 0.579 %
SRH hole lifetime tau_p: 0.3 us
SRH electron lifetime tau_n: 0.7 us
Poisson run: high-injection slope: 51.803 mV/us
Poisson run: mesh shift: 2.76e-07 %
Lower pair density tested: 3.0e+13 cm^-3
Poisson run: slope at lower density: 68.26 mV/us
Formula: slope at lower density: 68.94 mV/us
Low-injection limit without junction charge, kT/(e tau_p): 86.17 mV/us
Poisson, equal 0.5 us lifetimes, lower density: 51.36 mV/us
Emitter coefficient, each side (rough): 1.0e-14 cm^4/s
Emitter rate at reading: 0.0333 1/us
Emitter rate at 5e16 cm^-3: 0.1667 1/us
Relative permittivity (rough): 11.7
Plasma screening length: 28.9 nm
Pair screening energy: 4.26 meV
Slope change from screening: -4.12 %
Slope change from doping: 0.20 %
Auger rate / base rate (coefficient of heavily doped Si): 4.0e-05
Radiative rate / base rate: 5.0e-05
Slope change from degeneracy: 0.012 %
Recombination current density: 9.67 A/cm2
Meter current / recombination (1 Mohm, 0.1 cm2): 7.4e-07
Lifetime if diode is at 310 K: 1.0275 us
Lifetime corrected for emitters and screening: 0.9784 us
all assertions hold
```
